**Site blocking by a by-product in a saturated precursor pulse**

The program tests the final precursor coverage $\theta_A=(1-e^{-z})/[(1+\nu)(1-e^{-z})-b(z)]$ in a plug-flow channel. Here $z$ is the scaled distance from the inlet, $\nu$ the number of by-products released per adsorbed precursor, $\kappa$ the ratio of by-product to precursor wall speeds, and $b=\nu(e^{-z}-e^{-\kappa z})/(\kappa-1)$ the scaled by-product pressure over clean walls. It asserts that a direct numerical march of the gas and site equations agrees with this formula to within $10^{-3}$ in coverage for three parameter sets, and to within $2\times10^{-3}$ for a modulated pulse. A separate laboratory-frame calculation with small added diffusion must agree to within 0.005; the printed difference is 0.0031. Control calculations assert full coverage without blocking, uniform reduced coverage at a uniform rate ratio, and recovery above 0.999 when blocking is reversible and the pulse is long. For the example, the output shows an outlet coverage of 0.901, or 0.916 when diffusion along and across the gap is included. The sticking probabilities and by-product binding energy are assumed inputs, not measured results.

## Program and output

```python
# Result under test: final precursor coverage after a saturating pulse in a
# plug-flow channel whose by-product irreversibly blocks the same sites:
#   theta(z) = (1-exp(-z)) / g(z),  g = (1+nu)*(1-exp(-z)) - b(z),
#   b(z) = nu*(exp(-z)-exp(-kappa*z))/(kappa-1).
# z: wall area per volume * precursor wall speed * distance / flow speed
# kappa: by-product/precursor wall-speed ratio; nu: by-products released
# per adsorbed precursor; b: by-product pressure on clean walls / inlet
# precursor pressure; s: precursor dose (initial adsorption rate * time).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def byproduct(z, kappa, nu):
    return nu * (np.exp(-z) - np.exp(-kappa * z)) / (kappa - 1)


def uptake(z, kappa, nu):
    return (1 + nu) * (-np.expm1(-z)) - byproduct(z, kappa, nu)


def final_coverage(z, kappa, nu):
    return -np.expm1(-z) / uptake(z, kappa, nu)


# ---------- direct numerical solution, without the closed formulas ----------
def march_gas(free, blocked, feed_a, feed_b, kappa, nu, desorb, dz):
    """Trapezoidal march of both gas balances along the channel."""
    a, b = feed_a, feed_b
    gas_a, gas_b = [a], [b]
    mid_free = (0.5 * (free[1:] + free[:-1])).tolist()
    mid_blocked = (0.5 * (blocked[1:] + blocked[:-1])).tolist()
    for f, q in zip(mid_free, mid_blocked):
        c = 0.5 * f * dz
        a_next = a * (1 - c) / (1 + c)
        b = (b * (1 - kappa * c) + nu * c * (a + a_next)
             + desorb * q * dz) / (1 + kappa * c)
        a = a_next
        gas_a.append(a)
        gas_b.append(b)
    return np.array(gas_a), np.array(gas_b)


def march_pulse(z_end, kappa, nu, s_end, shape=None, feed_b=0.0, desorb=0.0):
    """Heun steps in dose for free sites and precursor coverage."""
    nodes = 161
    dz = z_end / (nodes - 1)
    steps = int(np.ceil(s_end / 0.04))
    ds = s_end / steps
    free, theta = np.ones(nodes), np.zeros(nodes)

    def slopes(s, f, th):
        level = 1.0 if shape is None else shape(s)
        blocked = 1 - f - th
        a, b = march_gas(f, blocked, level, level * feed_b,
                         kappa, nu, desorb, dz)
        return -(a + kappa * b) * f + desorb * blocked, a * f

    for i in range(steps):
        f1, t1 = slopes(i * ds, free, theta)
        f2, t2 = slopes((i + 1) * ds, free + ds * f1, theta + ds * t1)
        free = free + 0.5 * ds * (f1 + f2)
        theta = theta + 0.5 * ds * (t1 + t2)
    return np.linspace(0, z_end, nodes), free, theta


# ---------- local kinetics: constant ratio, and order of exposure ----------
def local_coverage(rate_a, rate_b, start, duration):
    sol = solve_ivp(lambda t, y: [-(rate_a(t) + rate_b(t)) * y[0],
                                  rate_a(t) * y[0]],
                    (0, duration), start, rtol=1e-9, atol=1e-12)
    return sol.y[:, -1]


def wobble(t):
    return 1 + 0.5 * np.sin(3 * t)


local = local_coverage(wobble, lambda t: 0.4 * wobble(t), [1, 0], 30)
assert abs(local[1] - 1 / 1.4) < 1e-6


def on(t):
    return 1.0


def off(t):
    return 0.0


b_first = local_coverage(on, off, local_coverage(off, on, [1, 0], 8), 8)[1]
a_first = local_coverage(off, on, local_coverage(on, off, [1, 0], 8), 8)[1]
assert b_first < 0.01 and a_first > 0.99

# ---------- example inputs: rough regime of TiO2 from TiCl4 and water -------
torr = const.torr
temperature = 473.0
carrier_pressure = 1.0 * torr
precursor_pressure = 0.05 * torr
gap, length, speed = 10e-3, 0.300, 5.0
stick_a, stick_b = 5e-3, 1e-4
site_density, metal_density = 1.5e18, 30e27
nu, pulse, cycles = 1.0, 0.200, 1000
bind_energy, attempt_rate = 1.5, 1e13
mass_a = (47.867 + 4 * 35.45) * const.atomic_mass
mass_b = (1.008 + 35.45) * const.atomic_mass
mass_n2 = 28.014 * const.atomic_mass
diam_a, diam_b, diam_n2 = 0.60e-9, 0.33e-9, 0.37e-9

kt = const.k * temperature
area_per_volume = 2 / gap
mean_speed_a = np.sqrt(8 * kt / (np.pi * mass_a))
mean_speed_b = np.sqrt(8 * kt / (np.pi * mass_b))
wall_a, wall_b = stick_a * mean_speed_a / 4, stick_b * mean_speed_b / 4
kappa = wall_b / wall_a
z_out = area_per_volume * wall_a * length / speed
gas_density = precursor_pressure / kt
site_rate = wall_a * gas_density / site_density
theta_out = final_coverage(z_out, kappa, nu)

# ---------- closed result against the direct march ----------
largest_error = 0.0
for z_end, kap, n in [(z_out, kappa, nu), (6.0, 0.3, 2.0), (8.0, 3.0, 1.0)]:
    z, free, theta = march_pulse(z_end, kap, n, z_end + 20)
    error = np.max(np.abs(theta[1:] - final_coverage(z[1:], kap, n)))
    largest_error = max(largest_error, error)
    assert free.max() < 1e-5 and error < 1e-3
    assert np.all(np.diff(theta) < 0)
assert abs(theta[-1] - 1 / 2) < 2e-3          # far-downstream plateau

z, free, theta = march_pulse(0.05, 0.3, 2.0, 20)
assert abs((1 - theta[-1]) / (2.0 * 0.3 * 0.05 / 2) - 1) < 0.05

clean = np.ones(161)
a, b = march_gas(clean, 0 * clean, 1.0, 0.0, kappa, nu, 0.0, z_out / 160)
first_ratio_out = kappa * byproduct(z_out, kappa, nu) * np.exp(z_out)
assert abs(kappa * b[-1] / a[-1] / first_ratio_out - 1) < 2e-3

# in plug flow, pulse shape has no effect on the saturated profile
z, free, theta = march_pulse(6.0, 0.3, 2.0, 30,
                             shape=lambda s: 1 + 0.8 * np.sin(2 * s))
shape_error = np.max(np.abs(theta[1:] - final_coverage(z[1:], 0.3, 2.0)))
assert shape_error < 2e-3

# controls: no blocking; uniform ratio; reversible blocking
control_none = march_pulse(6.0, 0.0, 2.0, 26)[2]
assert np.max(np.abs(control_none - 1)) < 1e-4
control_uniform = march_pulse(4.0, 1.0, 0.0, 26, feed_b=0.25)[2]
assert np.max(np.abs(control_uniform - 1 / 1.25)) < 1e-4
control_reversible = march_pulse(6.0, 0.3, 2.0, 40, desorb=1.0)[2]
assert control_reversible.min() > 0.999

# dose that leaves one free site in a thousand at the outlet
target = 1e-3 * uptake(z_out, kappa, nu)
zeta_end = brentq(lambda q: uptake(q, kappa, nu) - target, 1e-8, z_out)
dose_out = quad(lambda w: np.exp(w) / uptake(np.exp(w), kappa, nu),
                np.log(zeta_end), np.log(z_out))[0]
free_check = march_pulse(z_out, kappa, nu, dose_out)[1][-1]
assert abs(free_check / 1e-3 - 1) < 0.02
time_out = dose_out / site_rate
assert time_out < pulse


# ---------- laboratory frame, with diffusion along and across the gap -------
def lab_frame(diff_a, diff_b, film_a, film_b, cells):
    dx = 1.2 * length / cells      # extra length keeps the exit end away
    x = (np.arange(cells) + 0.5) * dx

    def net_outflow(p, feed, diff):
        flux = np.empty(cells + 1)
        flux[0] = speed * feed
        flux[1:-1] = speed * (p[1:] + p[:-1]) / 2 - diff * np.diff(p) / dx
        flux[-1] = speed * p[-1]
        return np.diff(flux) / dx

    def rhs(t, y):
        a, b, free, _ = y.reshape(cells, 4).T
        a_wall = a / (1 + wall_a * free / film_a)
        b_wall = ((b + nu * wall_a * free * a_wall / film_b)
                  / (1 + wall_b * free / film_b))
        loss_a, loss_b = wall_a * free * a_wall, wall_b * free * b_wall
        out = np.empty((cells, 4))
        out[:, 0] = -net_outflow(a, 1.0, diff_a) - area_per_volume * loss_a
        out[:, 1] = (-net_outflow(b, 0.0, diff_b)
                     + area_per_volume * (nu * loss_a - loss_b))
        out[:, 2] = -gas_density / site_density * (loss_a + loss_b)
        out[:, 3] = gas_density / site_density * loss_a
        return out.ravel()

    start = np.zeros((cells, 4))
    start[:, 2] = 1
    sol = solve_ivp(rhs, (0, pulse), start.ravel(), method="LSODA",
                    t_eval=[pulse], lband=4, uband=4, rtol=1e-6, atol=1e-9)
    assert sol.success
    end = sol.y[:, -1].reshape(cells, 4)
    inside = x <= length
    assert np.max(np.abs(end[inside, 2])) < 1e-5
    return x, end[:, 3]


small_diff = speed * 1.2 * length / 600
x, theta = lab_frame(small_diff, small_diff, np.inf, np.inf, 600)
inside = x <= length
lab_error = np.max(np.abs(theta[inside] - final_coverage(
    z_out * x[inside] / length, kappa, nu)))
assert lab_error < 0.005      # room for the small diffusion that was added


def diffusivity(mass, diam):
    """Hard-sphere diffusivity in the nitrogen carrier."""
    reduced = mass * mass_n2 / (mass + mass_n2)
    d = (diam + diam_n2) / 2
    return (3 * kt / (8 * carrier_pressure * d**2)
            * np.sqrt(kt / (2 * np.pi * reduced)))


diff_a, diff_b = diffusivity(mass_a, diam_a), diffusivity(mass_b, diam_b)
film_a, film_b = 7.54 * diff_a / (2 * gap), 7.54 * diff_b / (2 * gap)
x, theta = lab_frame(diff_a, diff_b, film_a, film_b, 240)
real_in, real_out = theta[0], np.interp(length, x, theta)
assert abs(real_out - theta_out) < 0.5 * (1 - theta_out)

viscosity = (5 / 16 * np.sqrt(np.pi * mass_n2 * kt)
             / (np.pi * diam_n2**2))
pressure_drop = 12 * viscosity * speed * length / gap**2
removed = (1 - np.exp(-z_out) - byproduct(z_out, kappa, nu))
removed *= precursor_pressure / carrier_pressure
desorb_rate = attempt_rate * np.exp(-bind_energy * const.e / kt)
release_temperature = (bind_energy * const.e / const.k
                       / np.log(attempt_rate * pulse))
full_growth = site_density / metal_density * 1e9

print(f"temperature {temperature:.0f} K; carrier "
      f"{carrier_pressure/torr:.2f} Torr; TiCl4 "
      f"{precursor_pressure/torr:.3f} Torr")
print(f"gap {gap*1e3:.0f} mm; length {length*1e3:.0f} mm; "
      f"flow speed {speed:.1f} m/s; pulse {pulse*1e3:.0f} ms")
print(f"sticking: TiCl4 {stick_a:.1e}, HCl {stick_b:.1e}; nu {nu:.0f}")
print(f"site density {site_density*1e-18:.2f} nm^-2; "
      f"Ti density in film {metal_density*1e-27:.0f} nm^-3")
print(f"wall area per volume {area_per_volume:.0f} m^-1")
print(f"mean molecular speed: TiCl4 {mean_speed_a:.1f} m/s, "
      f"HCl {mean_speed_b:.1f} m/s")
print(f"wall speed: TiCl4 {wall_a:.4f} m/s, HCl {wall_b:.5f} m/s")
print(f"kappa {kappa:.5f}; z at outlet {z_out:.4f}")
print(f"initial inlet adsorption rate per site {site_rate:.1f} s^-1")
print(f"growth per cycle at full coverage {full_growth:.4f} nm")
print("x (mm), z, first-contact ratio R, 1/(1+R), final coverage, "
      "growth/cycle (nm), film after all cycles (nm)")
print(f"   0  0.0000  0.0000  1.0000  1.0000  {full_growth:.5f}  "
      f"{full_growth*cycles:.2f}")
for part in (1 / 3, 2 / 3, 1.0):
    zz = part * z_out
    ratio = kappa * byproduct(zz, kappa, nu) * np.exp(zz)
    cov = final_coverage(zz, kappa, nu)
    print(f" {part*length*1e3:.0f}  {zz:.4f}  {ratio:.4f}  "
          f"{1/(1+ratio):.4f}  {cov:.4f}  {full_growth*cov:.5f}  "
          f"{full_growth*cov*cycles:.2f}")
print(f"number of cycles {cycles}")
print(f"clean-wall gas at outlet / inlet TiCl4: TiCl4 "
      f"{np.exp(-z_out):.4f}, HCl {byproduct(z_out, kappa, nu):.4f}")
print(f"uptake g at outlet {uptake(z_out, kappa, nu):.4f}")
print(f"coverage drop inlet to outlet {100*(1-theta_out):.2f} %")
print(f"time after front arrival to 0.1 % free sites at outlet "
      f"{time_out*1e3:.1f} ms (dose s = {dose_out:.3f})")
print(f"outlet coverage at doubled flow speed "
      f"{final_coverage(z_out/2, kappa, nu):.4f}")
print(f"outlet coverage for nu = 2 {final_coverage(z_out, kappa, 2.0):.4f}")
print(f"far-downstream coverage limit {1/(1+nu):.4f}")
print(f"order test, equal doses: by-product first {b_first:.5f}, "
      f"precursor first {a_first:.5f}")
print(f"largest march-formula difference {largest_error:.1e}")
print(f"modulated-pulse difference {shape_error:.1e}")
print(f"laboratory-frame difference {lab_error:.1e}")
print(f"control without blocking, lowest coverage {control_none.min():.5f}")
print(f"control with uniform R = 0.25, coverage range "
      f"{control_uniform.min():.5f} to {control_uniform.max():.5f}")
print(f"control with reversible blocking, lowest coverage "
      f"{control_reversible.min():.5f}")
print(f"diffusivity: TiCl4 {diff_a:.4f} m^2/s, HCl {diff_b:.4f} m^2/s")
print(f"cross-gap transfer speed: TiCl4 {film_a:.2f} m/s, "
      f"HCl {film_b:.2f} m/s")
print(f"with diffusion along and across gap: coverage near inlet "
      f"{real_in:.4f}, at outlet {real_out:.4f}")
print(f"pressure drop / carrier pressure "
      f"{100*pressure_drop/carrier_pressure:.2f} %")
print(f"gas removed by walls / carrier gas {100*removed:.2f} %")
print(f"HCl binding energy {bind_energy:.2f} eV; attempt rate "
      f"{attempt_rate:.0e} s^-1")
print(f"HCl desorption rate {desorb_rate:.2e} s^-1; fraction lost "
      f"in pulse {desorb_rate*pulse:.1e}")
print(f"temperature where HCl lifetime equals pulse "
      f"{release_temperature:.0f} K")
print("success")
```

Running it gives:

```
temperature 473 K; carrier 1.00 Torr; TiCl4 0.050 Torr
gap 10 mm; length 300 mm; flow speed 5.0 m/s; pulse 200 ms
sticking: TiCl4 5.0e-03, HCl 1.0e-04; nu 1
site density 1.50 nm^-2; Ti density in film 30 nm^-3
wall area per volume 200 m^-1
mean molecular speed: TiCl4 229.8 m/s, HCl 524.1 m/s
wall speed: TiCl4 0.2872 m/s, HCl 0.01310 m/s
kappa 0.04562; z at outlet 3.4468
initial inlet adsorption rate per site 195.5 s^-1
growth per cycle at full coverage 0.0500 nm
x (mm), z, first-contact ratio R, 1/(1+R), final coverage, growth/cycle (nm), film after all cycles (nm)
   0  0.0000  0.0000  1.0000  1.0000  0.05000  50.00
 100  1.1489  0.0953  0.9130  0.9704  0.04852  48.52
 200  2.2979  0.3806  0.7243  0.9362  0.04681  46.81
 300  3.4468  1.2346  0.4475  0.9012  0.04506  45.06
number of cycles 1000
clean-wall gas at outlet / inlet TiCl4: TiCl4 0.0318, HCl 0.8620
uptake g at outlet 1.0743
coverage drop inlet to outlet 9.88 %
time after front arrival to 0.1 % free sites at outlet 51.4 ms (dose s = 10.048)
outlet coverage at doubled flow speed 0.9536
outlet coverage for nu = 2 0.8201
far-downstream coverage limit 0.5000
order test, equal doses: by-product first 0.00034, precursor first 0.99966
largest march-formula difference 2.3e-04
modulated-pulse difference 2.3e-05
laboratory-frame difference 3.1e-03
control without blocking, lowest coverage 1.00000
control with uniform R = 0.25, coverage range 0.80000 to 0.80000
control with reversible blocking, lowest coverage 1.00000
diffusivity: TiCl4 0.0125 m^2/s, HCl 0.0298 m^2/s
cross-gap transfer speed: TiCl4 4.71 m/s, HCl 11.24 m/s
with diffusion along and across gap: coverage near inlet 0.9983, at outlet 0.9164
pressure drop / carrier pressure 3.03 %
gas removed by walls / carrier gas 0.53 %
HCl binding energy 1.50 eV; attempt rate 1e+13 s^-1
HCl desorption rate 1.04e-03 s^-1; fraction lost in pulse 2.1e-04
temperature where HCl lifetime equals pulse 615 K
success
```
